\section{Displacive c($2\times2$) order on strained and alloyed Mo-based (100) surfaces}

\subsection{Problem}

A thick Mo crystal with a (100) face carries one coherent alloy layer. Two model layers are considered: layer A (Mo--W) and layer B (Mo--Re). Composition is averaged over the sites, so that all surface atoms are equivalent. The undistorted top layer is a square mesh of side $a$ with atoms at $\mathbf R=a(m,n)$, where $m$ and $n$ are integers, and the surface has plane group p4mm. The axes $x$ and $y$ run along the mesh edges. Directions such as $\langle 10\rangle$ and $\langle 11\rangle$ refer to this mesh.

The top layer orders through in-plane shifts at the zone corner $\mathbf Q=(\pi/a)(1,1)$, while the deeper layers stay fixed relative to the strained crystal. The Landau free energy $F$ is counted per surface atom from the undistorted state and is cut off after fourth order in the shifts. Its coefficients are called $r$, $u$ and $v$, with
\begin{equation}
r=r_0(T-T_0).
\label{eq:r}
\end{equation}
The following parameters are assumed, and the results that rest on them belong to the model.

\begin{center}
\begin{tabular}{ll}
\hline
Assumed parameter & Value \\
\hline
mesh side $a$ & 3.2 \AA \\
$r_0$, both layers & 0.01 eV\,\AA$^{-2}$\,K$^{-1}$ \\
$T_0$, both layers & 300 K \\
$u$, both layers & 8 eV\,\AA$^{-4}$ \\
$v$, layer A & $2$ eV\,\AA$^{-4}$ \\
$v$, layer B & $-2$ eV\,\AA$^{-4}$ \\
strain coupling $g$, layer A & 20 eV\,\AA$^{-2}$ \\
\hline
\end{tabular}
\end{center}

The elastic constants of bulk Mo are $C_{11}=463.7$ GPa and $C_{12}=157.8$ GPa (room temperature, compiled values listed by D.~N.~Blaschke). They are used at all temperatures of this problem.

\begin{enumerate}
\item[(a)] Derive $F$ from symmetry. Find the shift direction, plane group and bond pattern for each sign of $v$, and identify the symmetry class of the ordering.
\item[(b)] At $T=200$ K and zero stress, find the shift, the energy and the nearest-neighbour distances in both layers.
\item[(c)] The crystal under layer A is now loaded by $\sigma_{xx}=-\sigma_{yy}=\sigma=0.8$ GPa, with all other stress components zero. Find the shift direction at the same temperature, and the stress at which zigzag chains have given way to dimers.
\item[(d)] Find the two ordering temperatures of layer A under the stress of part (c).
\end{enumerate}

\subsection{Solution}

\paragraph{(a) Free energy and structures.}
At the zone corner the phase factor is $e^{i\mathbf Q\cdot\mathbf R}=(-1)^{m+n}$, which is real. The shift of each atom is therefore
\begin{equation}
\mathbf d(m,n)=(-1)^{m+n}(x,y),
\label{eq:shift}
\end{equation}
with two real amplitudes $x$ and $y$. A translation by one mesh edge changes $(x,y)$ into $(-x,-y)$. This rules out every term of odd order, the cubic terms included.

The reflections $x\to-x$ and $y\to-y$ remove $xy$, $x^3y$ and $xy^3$. The quarter turn gives $x^2$ and $y^2$ equal coefficients, and likewise $x^4$ and $y^4$. What remains is $x^2+y^2$ at second order, and $x^4+y^4$ and $x^2y^2$ at fourth order. Since $2x^2y^2=(x^2+y^2)^2-(x^4+y^4)$,
\begin{equation}
F=r(x^2+y^2)+u(x^2+y^2)^2+v(x^4+y^4).
\label{eq:F}
\end{equation}

With $x=p\cos\theta$ and $y=p\sin\theta$ this becomes
\begin{equation}
F=rp^2+B(\theta)p^4,\qquad
B(\theta)=u+\frac{v}{4}\,(3+\cos4\theta).
\label{eq:polar}
\end{equation}
Stability requires $B>0$ at every angle, that is, $u+v>0$ and $u+v/2>0$. For $r<0$, minimisation over $p$ gives
\begin{equation}
p^2=-\frac{r}{2B(\theta)},\qquad F=-\frac{r^2}{4B(\theta)}.
\label{eq:pmin}
\end{equation}
The lowest energy belongs to the smallest $B$. For $v>0$ this means $\cos4\theta=-1$ and shifts along $\langle11\rangle$, with $B=u+v/2$. For $v<0$ it means $\cos4\theta=1$ and shifts along $\langle10\rangle$, with $B=u+v$.

The ordered cell is spanned by $(a,a)$ and $(a,-a)$. An operation of the undistorted surface survives if it keeps $(x,y)$, or if it reverses $(x,y)$ and is followed by the translation $(a,0)$, which restores the sign. The half turn survives in the second way.

For a shift along $[11]$, the reflection $x\leftrightarrow y$ survives as a mirror. The reflection $(x,y)\to(-y,-x)$ needs the added translation, whose component along the reflection line is $(a/2,-a/2)$. This is half a cell edge, so the operation is a glide. Both lines run along edges of the primitive cell, and the plane group is p2mg.

For a shift along $[10]$, the reflection $y\to-y$ survives as a mirror. The reflection $x\to-x$ followed by $(a,0)$ is a mirror in the line $x=a/2$. Both lines run along diagonals of the primitive cell, and the plane group is c2mm.

The bond patterns follow from Eq.~\eqref{eq:shift}. For $(x,y)=p(1,1)/\sqrt2$, the vectors from the atom at $(0,0)$ to its neighbours at $(1,0)$ and $(0,1)$ are $(a-\sqrt2p,-\sqrt2p)$ and $(-\sqrt2p,a-\sqrt2p)$. The opposite neighbours follow on replacing $a$ by $-a$. The distances are
\begin{equation}
\ell_\pm=\sqrt{a^2\pm2\sqrt2\,ap+4p^2}.
\label{eq:zigzag}
\end{equation}
For $0<\sqrt2\,p<a$, each atom has two short bonds, at right angles in the undistorted mesh. They link the atoms into zigzag chains along $[1\bar1]$, perpendicular to the shifts.

For $(x,y)=p(1,0)$ with $0<2p<a$, the distances are $a-2p$ and $a+2p$ along $x$, and $\sqrt{a^2+4p^2}$ twice along $y$. Each atom has one shortest bond, and the atoms form dimers.

To describe fluctuations, let $x$ and $y$ vary slowly along the surface, with short-range interactions and the isotropic gradient energy $K(|\nabla x|^2+|\nabla y|^2)$, $K>0$. The functional is then that of a two-component XY model with the fourfold anisotropy $(v/4)p^4\cos4\theta$. Under these premises the ordering belongs to the class of the XY model with fourfold anisotropy. The temperatures and amplitudes below are those of the minimum of $F$, without fluctuations.

\paragraph{(b) Unstressed layers.}
Equation~\eqref{eq:r} gives
\begin{equation}
r=(0.01\ \text{eV}\,\text{\AA}^{-2}\,\text{K}^{-1})
(200-300)\ \text{K}
=-1.00\ \text{eV}\,\text{\AA}^{-2}.
\end{equation}
In layer A, $v>0$, and Eq.~\eqref{eq:pmin} with $B=u+v/2$ yields
\begin{align}
p_A&=\sqrt{\frac{-r}{2u+v}}=0.236\ \text{\AA},\\
F_A&=-\frac{r^2}{4u+2v}=-27.8\ \text{meV}.
\end{align}
In layer B, $v<0$, and $B=u+v$ yields
\begin{align}
p_B&=\sqrt{\frac{-r}{2(u+v)}}=0.289\ \text{\AA},\\
F_B&=-\frac{r^2}{4(u+v)}=-41.7\ \text{meV}.
\end{align}

The neighbour distances are as follows.
\begin{center}
\begin{tabular}{lll}
\hline
Layer & Bonds per atom & Length (\AA) \\
\hline
A, zigzag chains & 2 short & 2.89 \\
 & 2 long & 3.55 \\
B, dimers & 1 short & 2.62 \\
 & 2 intermediate & 3.25 \\
 & 1 long & 3.78 \\
\hline
\end{tabular}
\end{center}

Layer A has four equivalent minima, one for each $\langle11\rangle$ direction. A uniform change from one minimum to the next must cross a $\langle10\rangle$ axis, where the lowest energy is $-r^2/[4(u+v)]$. The barrier per surface atom is therefore
\begin{equation}
\Delta F=\frac{r^2v}{4(2u+v)(u+v)}=2.78\ \text{meV}.
\end{equation}

\paragraph{(c) Layer A under stress.}
The strain set by the stated stress has $e_{xx}=-e_{yy}=e$ and $e_{zz}=0$, because Hooke's law for a cubic crystal then gives $\sigma_{xx}=(C_{11}-C_{12})e$, $\sigma_{yy}=-\sigma_{xx}$ and $\sigma_{zz}=0$. Hence
\begin{equation}
e=\frac{\sigma}{C_{11}-C_{12}}
=\frac{0.8\ \text{GPa}}{(463.7-157.8)\ \text{GPa}}
=0.262\,\%.
\label{eq:strain}
\end{equation}
The coherent layer takes over this in-plane strain. A quarter turn reverses $e$, and the axial reflections keep it. The coupling that is linear in $e$ and quadratic in the shifts must therefore contain $x^2-y^2$. With the sign convention that $g>0$ favours shifts along the stretched axis,
\begin{equation}
F_e=F-h(x^2-y^2),\qquad h=ge=0.0523\ \text{eV}\,\text{\AA}^{-2}.
\end{equation}
Higher couplings to strain are left out of the model.

Let $S=x^2+y^2$ and $D=x^2-y^2$, so that $|D|\le S$. Since $x^4+y^4=(S^2+D^2)/2$,
\begin{equation}
F_e=rS+\left(u+\frac v2\right)S^2+\frac v2D^2-hD.
\label{eq:SD}
\end{equation}
For $v>0$ this function is convex, and its stationary point is
\begin{equation}
S=-\frac{r}{2u+v},\qquad D=\frac hv .
\end{equation}
It is the global minimum if it satisfies $|D|\le S$. In that range the stress turns the shift without changing its length. As $D/S=\cos2\theta$,
\begin{equation}
\cos2\theta=\frac{h(2u+v)}{-rv}=0.471,\qquad
\theta=31.0^\circ .
\label{eq:angle}
\end{equation}
The angle is measured from the stretched axis. The shift lies between $\langle11\rangle$ and $\langle10\rangle$, so no reflection or glide survives and the plane group is p2.

The shift reaches the $x$ axis when $\cos2\theta=1$. The corresponding coupling energy and stress are
\begin{align}
h^*&=\frac{-rv}{2u+v}=0.111\ \text{eV}\,\text{\AA}^{-2},\\
\sigma^*&=(C_{11}-C_{12})\frac{h^*}{g}=1.70\ \text{GPa}.
\end{align}
The applied stress is below $\sigma^*$. From $\sigma^*$ upward, the model layer has $y=0$ and the c2mm dimer pattern, although $v$ is positive.

\paragraph{(d) Ordering temperatures under stress.}
At second order, $F_e=(r-h)x^2+(r+h)y^2$. For $h>0$ the $x$ component orders first on cooling, at $r=h$:
\begin{equation}
T_1=T_0+\frac{h}{r_0}=305\ \text{K}.
\end{equation}
Below $T_1$, minimisation at $y=0$ gives $x^2=(h-r)/[2(u+v)]$. The coefficient of $y^2$ in this state is
\begin{equation}
r+h+2ux^2=\frac{rv+h(2u+v)}{u+v}.
\label{eq:stiff}
\end{equation}
It vanishes at
\begin{equation}
T_2=T_0-\frac{h(2u+v)}{r_0v}=253\ \text{K}.
\end{equation}
Between $T_2$ and $T_1$ the shifts lie along $x$ and form dimers. Below $T_2$ the shift turns away from $x$, in agreement with Eq.~\eqref{eq:angle}, because the temperature of part (c) lies below $T_2$. Each of the two steps orders one real component whose two signs are equivalent. The stress thus replaces the single XY-type ordering with fourfold anisotropy by two orderings of Ising symmetry.